\section*{Exponential decay of the potential above a rocksalt (001) surface}

Let $d$ be the distance between nearest neighbours in a rocksalt crystal, so that the cubic lattice constant is $2d$. The crystal fills the half-space below its top ion plane $z=0$, and the vacuum is $z>0$. Its ions are points of charge $\pm q$ with $q>0$, held at their bulk positions. The ion labelled by integers $m,n$ and $l\ge 0$ sits at $(md,nd,-ld)$ and carries the charge $(-1)^{m+n+l}q$, so a positive ion is at the origin. The electrostatic potential $\phi$ is taken as zero far out in the vacuum. A decay constant means an inverse length: a potential proportional to $e^{-\kappa z}$ has decay constant $\kappa$. The claim is that the slowest term of $\phi$ has
\begin{equation}
\kappa=\frac{\sqrt2\,\pi}{d}.
\label{kappa}
\end{equation}

The Coulomb sum over an infinite plane of charges converges only conditionally, so its meaning has to be fixed. Here the charges are weighted by a factor that is one over a wide region and falls smoothly to zero far away, and the region is then made infinite. No net charge gathers at the edge in this limit, and the potential inherits the symmetries of the infinite plane.

Consider the top plane alone, with potential $\phi_0$. A shift by $d$ along $x$ or along $y$ puts every ion on a site of opposite charge. Therefore
\begin{equation}
\phi_0(x+d,y,z)=\phi_0(x,y+d,z)=-\phi_0(x,y,z).
\label{anti}
\end{equation}
Two such shifts restore the potential, so it has period $2d$ along each axis and can be expanded in the waves $e^{i\pi(hx+ky)/d}$ with integer $h,k$. The shift along $x$ multiplies such a wave by $(-1)^h$, and the shift along $y$ by $(-1)^k$. Equation (\ref{anti}) demands that both factors be $-1$. Hence $h$ and $k$ are both odd. In particular the uniform term $h=k=0$ is absent: the lateral mean of the potential vanishes at every height.

The strength of each wave follows from the charge density. Along one axis the alternating row of delta functions has period $2d$, and one period holds a positive one at $x=0$ and a negative one at $x=d$. Its Fourier coefficients are
\begin{equation}
c_h=\frac1{2d}\int_{-d/2}^{3d/2}\left[\delta(x)-\delta(x-d)\right]e^{-i\pi hx/d}\,dx
=\frac{1-(-1)^h}{2d},
\end{equation}
which is $1/d$ for odd $h$ and zero for even $h$. The charge per area of the plane is $q$ times the product of two such rows,
\begin{equation}
\sigma(x,y)=\frac{q}{d^2}\sum_{h,k\ \mathrm{odd}}e^{i\pi(hx+ky)/d},
\end{equation}
where positive and negative odd integers are included. Every allowed wave thus has the same charge amplitude $\sigma_G=q/d^2$.

Write the corresponding part of the potential as $f(z)\,e^{i\pi(hx+ky)/d}$. Two derivatives along $x$ and two along $y$ together give the factor $-G^2$, where
\begin{equation}
G=\frac{\pi}{d}\sqrt{h^2+k^2}.
\end{equation}
Poisson's equation becomes
\begin{equation}
f''(z)-G^2f(z)=-\frac{\sigma_G}{\varepsilon_0}\,\delta(z).
\end{equation}
Away from the plane the right side is zero and the solutions are $e^{\pm Gz}$. A neutral plane cannot produce a growing potential on either side, so $f=A\,e^{-G|z|}$. Integration across $z=0$ requires the slope to jump by $-\sigma_G/\varepsilon_0$. The slope is $-GA$ just above the plane and $+GA$ just below it, so the jump is $-2GA$, and
\begin{equation}
A=\frac{\sigma_G}{2\varepsilon_0G}
=\frac{q}{2\pi\varepsilon_0d\sqrt{h^2+k^2}}
=\frac{q}{4\pi\varepsilon_0d}\,\frac{2}{\sqrt{h^2+k^2}}.
\end{equation}
This step holds the physics of the decay. In free space the curvature of the potential along $z$ must balance its curvature in the plane, so the finer the lateral pattern, the faster it dies out.

The four waves $(\pm h,\pm k)$ have equal amplitudes and add to $4\cos(\pi hx/d)\cos(\pi ky/d)$. For the single plane this gives
\begin{equation}
\phi_0=\frac{q}{4\pi\varepsilon_0d}\sum_{h,k=1,3,5,\dots}
\frac{8}{\sqrt{h^2+k^2}}\cos\frac{\pi hx}{d}\cos\frac{\pi ky}{d}\,e^{-G|z|}.
\end{equation}

The plane at depth $ld$ has all charges multiplied by $(-1)^l$, and its distance from the point of observation is $z+ld$. For a slab of $N$ planes each wave therefore acquires the factor
\begin{equation}
\sum_{l=0}^{N-1}(-1)^le^{-Gld}=\frac{1-(-e^{-Gd})^N}{1+e^{-Gd}},
\label{stack}
\end{equation}
a finite geometric series of ratio $-e^{-Gd}$. As $N\to\infty$ the numerator tends to one, and for $z>0$ the half-crystal has
\begin{equation}
\phi=\frac{q}{4\pi\varepsilon_0d}\sum_{h,k=1,3,5,\dots}
\frac{8}{\sqrt{h^2+k^2}}\,
\frac{\cos(\pi hx/d)\cos(\pi ky/d)}{1+e^{-Gd}}\,e^{-Gz}.
\label{full}
\end{equation}
The smallest $G$ belongs to $h=k=1$ and equals $\sqrt2\,\pi/d$, which is equation (\ref{kappa}). With $8/\sqrt2=4\sqrt2$, the leading term is
\begin{equation}
\phi\simeq\frac{q}{4\pi\varepsilon_0d}\,\frac{4\sqrt2}{1+e^{-\sqrt2\pi}}
\cos\frac{\pi x}{d}\cos\frac{\pi y}{d}\,e^{-\kappa z}.
\label{lead}
\end{equation}

The factor $\sqrt2$ can be read from the surface. Ions of one sign form rows along the diagonals of the square net. Neighbouring rows are $d/\sqrt2$ apart and opposite in sign, so the charge wave has wavelength $\sqrt2\,d$ and wavenumber $2\pi/(\sqrt2\,d)=\kappa$.

On the planes $x=d/2,3d/2,\dots$, and likewise in $y$, every cosine with odd index in equation (\ref{full}) vanishes. There the potential is zero at all heights and no decay constant can be assigned. The field need not vanish: above the midpoint $(d/2,0)$ between two neighbours it points along $x$. Close to such a plane the leading term keeps its rank, because for odd $h$ the ratio $|\cos ha/\cos a|$ never exceeds $h$. The higher waves are enhanced by a bounded factor, which their faster decay overcomes.

The next waves, $(1,3)$ and $(3,1)$, decay with $\sqrt{10}\,\pi/d$. Above an ion their sum, relative to the leading term, is
\begin{equation}
\frac{2\sqrt2}{\sqrt{10}}\,\frac{1+e^{-\sqrt2\pi}}{1+e^{-\sqrt{10}\pi}}\,
e^{-(\sqrt{10}-\sqrt2)\pi z/d}\approx0.905\,e^{-5.49\,z/d}.
\label{next}
\end{equation}
One neighbour distance above the surface this is about $0.4$ per cent. Close to the ion plane many waves matter, and near an ion they build up its Coulomb singularity.

The stacking factor shows how little of the crystal is seen from outside. Since $e^{-\sqrt2\pi}=0.01176$, the leading amplitude in units of $q/(4\pi\varepsilon_0d)$ is $5.657$ for one plane and $5.591$ for the half-crystal. By equation (\ref{stack}), two planes already agree with the half-crystal to a relative $0.01176^2\approx1.4\times10^{-4}$. This rapid convergence concerns rigid point ions; relaxation and electronic structure may need a thicker slab.

These formulas were tested against explicit Coulomb sums, which make no use of Fourier waves. The lateral weight fell smoothly to zero around $30d$ from the centre. At four points with heights from $0.5d$ to $3d$, and for slabs of one, two and eight planes, the largest difference from the series was $5\times10^{-15}$ in units of $q/(4\pi\varepsilon_0d)$. Between $2.5d$ and $3d$ above a positive ion the summed potential of eight planes falls at the mean rate $4.442885/d$, while $\sqrt2\,\pi=4.442883$. The small excess agrees with what equation (\ref{next}) leaves at those heights.

Lithium fluoride has the rocksalt structure and serves as an example. Take $d=0.201$ nm, a rough value for the real crystal, and formal charges $\pm e$. Then
\begin{equation}
\kappa=\frac{4.4429}{0.201\ \mathrm{nm}}=22.10\ \mathrm{nm}^{-1},
\qquad \frac1\kappa=0.0452\ \mathrm{nm},
\end{equation}
and the potential loses a factor of ten every $\ln10/\kappa=0.104$ nm. The unit of potential is $e/(4\pi\varepsilon_0d)=7.164$ V, so the leading amplitude is $5.591\times7.164\ \mathrm V=40.05$ V. At $0.3$ nm above a lithium ion,
\begin{equation}
\phi\simeq40.05\ \mathrm V\times e^{-22.104\times0.3}\approx52.8\ \mathrm{mV},
\end{equation}
and the direct sum also gives $52.8$ mV. At $0.2$ nm the direct sum is $483.5$ mV and the leading term $481.7$ mV. The difference, $0.39$ per cent of the leading term, is nearly all due to the waves in equation (\ref{next}), which contribute $0.38$ per cent. At $0.4$ and $0.5$ nm the potential is $5.79$ and $0.635$ mV. It reaches $1$ mV at
\begin{equation}
z=\frac{\ln(40055)}{22.10\ \mathrm{nm}^{-1}}=0.48\ \mathrm{nm}.
\end{equation}
Above a fluoride ion the values are the same with the opposite sign. The outward field above a lithium ion is $-\partial\phi/\partial z\simeq\kappa\phi$, or about $1.2$ V/nm at $0.3$ nm.

A second case is the vacuum gap between two such rigid surfaces, as in a periodically repeated slab. Potentials of fixed charges add. In a gap of $0.96$ nm, twice the height just found, each surface contributes $1$ mV in magnitude at the middle. If like ions face each other the two contributions add to $2$ mV in magnitude above those ions; if unlike ions face each other they cancel there. This estimate covers the point-ion corrugation alone, not the overlap of electron clouds or the field of a slab with a net dipole.

The decay constant is more general than the point-ion model. Suppose that the crystal has no net charge, that all its charge lies below some height, and that the surface keeps the primitive translations $(d,d)$ and $(d,-d)$ of the ideal one. The waves compatible with these translations have $h+k$ even, and the shortest nonzero one is again $(1,1)$, with $G=\kappa$. Above the charge, Laplace's equation gives the same exponential; the details of the charge can change its amplitude. A reconstruction with a larger cell can admit smaller $G$ and hence slower decay, and an isolated charged defect has no lateral period, so the argument does not apply to it.

Rumpling, a difference in height between the two kinds of ion, is the simplest such detail. Let the anions of the top plane move out by $r/2$ and its cations in by $r/2$. Each kind has one ion per area $2d^2$, and relative to a cation an anion is shifted by $d$, which gives the phase $(-1)^h$. The charge amplitude $q/d^2$ is replaced by
\begin{equation}
\frac{q}{2d^2}\left[e^{-Gr/2}-(-1)^he^{Gr/2}\right]
=\frac q{d^2}\times
\begin{cases}
\cosh(Gr/2), & h,k\ \text{odd},\\
-\sinh(Gr/2), & h,k\ \text{even}.
\end{cases}
\end{equation}
Because the mean height of the plane is held fixed here, the leading term changes only in second order in $r$. If the mean height also moves outward by $s$, the leading term of the top plane is multiplied by $e^{\kappa s}$, which is a first-order effect: with the LiF spacing used above, an inward shift of $0.002$ nm lowers it by about $4$ per cent. New waves appear with $(h,k)=(\pm2,0)$ and $(0,\pm2)$, for which $G=2\pi/d$. By the formula for $A$, each has the magnitude $q/(4\pi\varepsilon_0d)$ times $\sinh(\pi r/d)$, so together they give
\begin{equation}
-\frac{2q}{4\pi\varepsilon_0d}\sinh\frac{\pi r}{d}
\left[\cos\frac{2\pi x}d+\cos\frac{2\pi y}d\right]e^{-2\pi z/d}.
\end{equation}
They decay faster than the leading term but do not in general vanish on its nodal planes. Rumpling also produces a dipole per area $-qr/(2d^2)$, and the potential in the vacuum differs from the mean potential inside by this dipole divided by $\varepsilon_0$, that is by $-qr/(2\varepsilon_0d^2)$. With a rough $r=0.004$ nm for LiF, the leading term of the top plane grows by $0.1$ per cent and the new waves give $-0.15$ mV above an ion at $0.3$ nm. The step is $-0.90$ V. It is far larger than the corrugation at $0.3$ nm, but it is constant outside and disappears from $\phi$ once the zero is placed in the vacuum.

Thermal motion is handled by averaging over a displacement $\mathbf u$. Assume Gaussian displacements, equal for both kinds of ion, with mean square $u_x^2$ along each in-plane axis and $u_z^2$ along the normal. Each cosine is multiplied by $e^{-\pi^2u_x^2/2d^2}$, and the exponential by $e^{\kappa^2u_z^2/2}$. Since $\kappa^2=2\pi^2/d^2$, the two cosines together give $e^{-\kappa^2u_x^2/2}$, and the leading term acquires the factor
\begin{equation}
\exp\left[\tfrac12\kappa^2(u_z^2-u_x^2)\right].
\end{equation}
Isotropic motion drops out. With rough room-temperature values of $1.0\times10^{-4}$ nm$^2$ in the plane and $1.5\times10^{-4}$ nm$^2$ along the normal, the factor is $1.012$.

The finite size of the ions is related to this cancellation. As a function of the position of a source charge below the point of observation, the leading wave is proportional to $e^{\kappa z'}\cos(\pi x'/d)\cos(\pi y'/d)$, which satisfies Laplace's equation. Its mean over a sphere equals its value at the centre, so a spherical ion acts as a point as long as its charge stays below the point of observation. For the density of a free fluoride ion from restricted Hartree--Fock theory in the aug-cc-pVDZ basis, this mean is $1.000000$ times the central value.

A surface ion is not spherical. The same level of theory was applied to one surface fluoride ion in the field of the other ions, kept as points. The planes below pull its electrons inward and give it an outward dipole $p=0.0045\,e\,$nm. To see the effect on the corrugation, put a charge $Q$ at height $z'$ above every surface anion site. These sites are half of all sites, and a lithium site is shifted from them by $d$, so the leading term above lithium is $-2\sqrt2\,Q\,e^{-\kappa(z-z')}/(4\pi\varepsilon_0d)$. Expansion in $z'$ gives the dipole term $-2\sqrt2\,\kappa p\,e^{-\kappa z}/(4\pi\varepsilon_0d)$. Relative to the ideal single plane this is $-\kappa p/(2e)=-0.05$. The full computed change is $-0.066$ mV at $0.5$ nm, or $-10$ per cent of the point-ion potential. The half not due to the dipole comes from the higher multipoles of the cloud, since its spherical part contributes nothing at heights the cloud does not reach. These numbers are not converged. The aug-cc-pVTZ, aug-cc-pVQZ and aug-cc-pV5Z bases give dipoles of $0.0055$, $0.0060$ and $0.0061\,e\,$nm and changes of $-14$, $-17$ and $-19$ per cent. Electrons on the lithium neighbours act the other way: with the five nearest lithium ions treated explicitly in the 6-31G basis, and fluoride in aug-cc-pVDZ, the dipole is $0.0018\,e\,$nm and the change $-5$ per cent. The change is sensitive to the lithium basis: with fluoride in aug-cc-pVDZ and only the $1s$ core function kept on each lithium, the dipole is $0.0017\,e\,$nm but the change is $-1.5$ per cent.

Closer in, the electron cloud reaches above the point of observation. If $\bar n(z)$ is the number of electrons per unit height in one anion, the lateral mean charge density there is $-e\bar n/(2d^2)$, and two integrations of Poisson's equation from the vacuum inward give
\begin{equation}
\bar\phi(z)=\frac{e}{2\varepsilon_0d^2}\int_z^\infty(z'-z)\,\bar n(z')\,dz'.
\end{equation}
Far out, electrons bound by an energy $I$ have a density falling as $e^{-2\sqrt{2mI}\,z/\hbar}$, with $m$ the electron mass, and $\bar\phi$ falls at the same rate. It decays faster than the corrugation if
\begin{equation}
\frac{2\sqrt{2mI}}{\hbar}>\kappa
\quad\Longleftrightarrow\quad
I>\frac{\hbar^2\kappa^2}{8m}=4.65\ \mathrm{eV}.
\end{equation}
The highest occupied level of the embedded ion lies at $-16.3$ eV, well beyond this threshold, whereas that of the free ion, at $-4.9$ eV, barely meets it. With electron correlation the free ion fails to meet it: the coupled-cluster (CCSD) energy difference between atom and ion in the aug-cc-pVDZ basis is only $3.1$ eV. The crystal field thus secures the order of the two terms. The computed $\bar\phi$ is $28.5$ mV at $0.2$ nm, $1.1$ mV at $0.3$ nm and $0.015$ mV at $0.4$ nm, or $6$, $2$ and $0.3$ per cent of the point-ion potential. These values are rough: the aug-cc-pVQZ basis gives $14$, $0.7$ and $0.02$ mV, and aug-cc-pV5Z gives $9$, $0.13$ and $0.005$ mV. At $0.4$ nm explicit lithium neighbours in the 6-31G basis raise the small-basis value to $0.2$ mV. Nine tenths of this lies in the fluoride valence orbitals, which use the valence basis functions on lithium; with only the $1s$ function on lithium the value is $0.011$ mV. From $0.3$ nm outward even the order of magnitude is uncertain. Farther out the Gaussian basis makes the tail fall too fast, so its value at $0.5$ nm has no physical weight.

For the corrugation of real LiF(001), two assumptions matter most among those sized here: that the ions are rigid and spherical, and that the top plane keeps its bulk height. In these estimates, lifting the first lowers the corrugation beyond the electron cloud by between about $1.5$ and $19$ per cent, the upper end still growing with the basis, and raises the electrostatic potential of the vacuum relative to the interior by between $0.4$ and $1.4$ V, depending on the basis and on the treatment of the lithium neighbours. That shift is opposite to the one from rumpling, but the inputs are too rough to predict their sum. All these calculations omit electron correlation and the mutual action of the induced dipoles, and those with point-charge neighbours also omit the lithium cores, so the results are estimates of size. The mutual action alone would lower the dipole by roughly a fifth, if the surface anions respond as point dipoles with the polarizability of $4.8$ cubic bohr found for the embedded ion in the aug-cc-pVDZ basis. None of these corrections alters $\kappa$ while the surface keeps its primitive cell: an error of ten per cent in amplitude moves the height at which a given potential is reached by about $0.1/\kappa\approx0.005$ nm. The potential treated here is that of the crystal itself; a charged probe also polarises the crystal, and the resulting force is not part of $\phi$. The numerical output lists the point-ion values and the aug-cc-pVDZ estimates with point-charge neighbours.

\section*{Computed results}
\begin{verbatim}
TESTS, lengths in d, potentials in q/(4 pi eps0 d)
largest |direct - series|: 5.1e-15
decay rate from direct sum: 4.442885 per d
sqrt(2) pi: 4.442883 per d
next decay constant sqrt(10) pi: 9.9346 per d
exp(-sqrt(2) pi): 0.01176
leading amplitude, one layer: 5.6569
leading amplitude, half-crystal: 5.5911
harmonic mean over free F- ion: 1.000000 (point: 1)
EXAMPLE LiF(001), rough inputs
d: 0.201 nm
e/(4 pi eps0 d): 7.1640 V
kappa: 22.104 per nm
decay length 1/kappa: 0.0452 nm
height per factor of ten: 0.1042 nm
leading amplitude: 40.055 V
height where potential is 1 mV: 0.4795 nm
above Li: z (nm), direct, series, leading (mV)
  0.2  483.52  483.52  481.65
  0.3  52.83  52.83  52.817
  0.4  5.7919  5.7919  5.7918
  0.5  0.63512  0.63512  0.63512
NEGLECTED: rumpling, F out and Li in
rumpling: 0.004 nm
top-layer leading factor: 1.00098
step, vacuum minus crystal: -0.896 V
2 pi/d harmonic at 0.3 nm: -0.152 mV
2 pi/d harmonic at 0.4 nm: -0.00666 mV
NEGLECTED: vibration at about 300 K
mean square in plane, per axis: 1.0e-04 nm^2
mean square along normal: 1.5e-04 nm^2
leading factor: 1.0123
NEGLECTED: real surface F- ion (embedded RHF)
highest level, free ion: -4.93 eV
highest level, embedded ion: -16.31 eV
threshold hbar^2 kappa^2/(8 m): 4.65 eV
ion dipole along outward normal: 0.00452 e nm
its step, vacuum minus crystal: 1.013 V
above Li: z (nm), uniform tail, leading change (mV)
  0.2  28.5  -65.7
  0.3  1.1  -6.03
  0.4  0.0147  -0.61
  0.5  5.57e-05  -0.0661
\end{verbatim}
